# Sum and product rules for coupled plasmon-phonon modes: verification in Python

```python
"""
Coupled plasmon-phonon modes of a doped polar crystal at long wavelength.
Result under test, for undamped longitudinal modes w_plus and w_minus:
    w_plus^2 + w_minus^2 = wp^2 + wLO^2,    w_plus * w_minus = wp * wTO
wp: plasma frequency screened by eps_inf, wp^2 = 4 pi n / (eps_inf m)
wTO, wLO: transverse and longitudinal phonon frequencies without carriers
n, m: electron density and band mass; eps_inf: electronic dielectric constant
Algebra is in atomic units. Inputs are rough typical values for n-type InP.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
WAVENUMBER = sc.e / (sc.h * sc.c) / 100.0       # cm^-1 per eV
KB_EV = sc.k / sc.e

# Rough inputs
density_cm3 = 1e18
mass = 0.08
eps_inf = 9.6
to_ev, lo_ev = 0.038, 0.043
gap_ev = 1.35
mobility = 2000.0                            # cm^2/Vs
phonon_width_ev = 0.0004
temperature = 300.0                          # K
thickness_nm = 200.0
lattice_nm = 0.587
mass_in, mass_p = 114.8, 31.0                # atomic mass units

n0 = density_cm3 * 1e6 * BOHR_M**3
w_to, w_lo = to_ev / HARTREE, lo_ev / HARTREE
ion_mass = mass_in * mass_p / (mass_in + mass_p) * sc.atomic_mass / sc.m_e
pair_density = 4.0 / (lattice_nm / BOHR_NM)**3
charge = np.sqrt(eps_inf * ion_mass * (w_lo**2 - w_to**2)
                 / (4 * np.pi * pair_density))


def plasma(n, m=mass):
    return np.sqrt(4 * np.pi * n / (eps_inf * m))


def coupled_modes(wp):
    """Lower and upper frequency from the sum and product rules."""
    total, product = wp**2 + w_lo**2, wp * w_to
    a, b = np.sqrt(total + 2 * product), np.sqrt(total - 2 * product)
    return np.array([(a - b) / 2, (a + b) / 2])


def motion(t, y, n, gamma_el=0.0, gamma_ph=0.0):
    """Newton's equations for ions (u) and electrons (x), with D = 0."""
    u, x, du, dx = y
    field = -4 * np.pi * (pair_density * charge * u - n * x) / eps_inf
    return np.array([du, dx,
                     -w_to**2 * u + charge * field / ion_mass - gamma_ph * du,
                     -field / mass - gamma_el * dx])


def ion_signal(n):
    dt = 0.8 / w_lo
    times = dt * np.arange(201)
    run = solve_ivp(motion, (0, times[-1]), [1.0, 0.0, 0.0, 0.0],
                    method="DOP853", t_eval=times, args=(n,),
                    rtol=1e-11, atol=1e-13)
    assert run.success
    return run.y[0], dt


wp = plasma(n0)
w_minus, w_plus = coupled_modes(wp)

# Undoped crystal: the longitudinal frequency and static response from motion
s, dt = ion_signal(0.0)
cosine = np.sum(s[1:-1] * (s[2:] + s[:-2])) / (2 * np.sum(s[1:-1]**2))
lo_motion = np.arccos(cosine) / dt
assert np.isclose(lo_motion, w_lo, rtol=1e-6)
static_u = charge / (ion_mass * w_to**2)     # displacement per unit field
eps_static = eps_inf + 4 * np.pi * pair_density * charge * static_u
assert np.isclose(eps_static / eps_inf, (lo_motion / w_to)**2, rtol=1e-5)

# Doped crystal: two frequencies extracted from the simulated ion motion.
# A sum of two cosines obeys a linear recurrence with two coefficients.
s, dt = ion_signal(n0)
columns = np.column_stack([s[3:-1] + s[1:-3], s[2:-2]])
A, B = np.linalg.lstsq(columns, s[4:] + s[:-4], rcond=None)[0]
cosines = np.real_if_close(np.roots([4.0, -2 * A, -(2 + B)]))
w_motion = np.sort(np.arccos(cosines) / dt)
assert np.isclose(np.sum(w_motion**2), wp**2 + w_lo**2, rtol=1e-6)
assert np.isclose(np.prod(w_motion), wp * w_to, rtol=1e-6)
wp_static = np.sqrt(4 * np.pi * n0 / (eps_static * mass))
assert abs((wp_static**2 + w_lo**2) / np.sum(w_motion**2) - 1) > 0.05


def dielectric_zeros(n, electron_term=None, low=None):
    """Zeros of the dielectric function below and above wTO."""
    if electron_term is None:
        def electron_term(w):
            return -4 * np.pi * n / (mass * w**2)

    def eps(w):
        ions = (4 * np.pi * pair_density * charge**2
                / (ion_mass * (w_to**2 - w**2)))
        return eps_inf + ions + electron_term(w)

    if low is None:
        low = 1e-3 * min(plasma(n), w_to)
    return np.array([
        brentq(eps, low, w_to * (1 - 1e-9), xtol=1e-15),
        brentq(eps, w_to * (1 + 1e-9), 3 * (w_lo + plasma(n)), xtol=1e-15)])


# Rules, bounds and limits over eight decades of density
for factor in np.logspace(-4, 4, 17):
    n = factor * n0
    zeros, p = dielectric_zeros(n), plasma(n)
    assert np.allclose(zeros, coupled_modes(p), rtol=1e-7, atol=0)
    assert zeros[0] < min(w_to, p) and zeros[1] > max(w_lo, p)
low_modes = dielectric_zeros(1e-4 * n0)
high_modes = dielectric_zeros(1e4 * n0)
assert np.allclose(low_modes, [plasma(1e-4 * n0) * w_to / w_lo, w_lo],
                   rtol=1e-3, atol=0)
assert np.allclose(high_modes, [w_to, plasma(1e4 * n0)], rtol=1e-3, atol=0)

# Phonon share of each mode from eigenvectors of the unscaled equations
matrix = np.column_stack([motion(0, e, n0) for e in np.eye(4)])
squares, vectors = np.linalg.eig(-matrix[2:, :2])
vectors = vectors[:, np.argsort(squares)]
ion_part = pair_density * ion_mass * vectors[0]**2
el_part = n0 * mass * vectors[1]**2
share = ion_part / (ion_part + el_part)
share_plus = (w_plus**2 - wp**2) / (w_plus**2 - w_minus**2)
assert np.allclose(share, [1 - share_plus, share_plus], rtol=1e-6)

# Damping, from the rough mobility and phonon width
gamma_ev = sc.hbar / (mass * sc.m_e * mobility * 1e-4)
g_el, g_ph = gamma_ev / HARTREE, phonon_width_ev / HARTREE
matrix = np.column_stack([motion(0, e, n0, g_el, g_ph) for e in np.eye(4)])
damped = 1j * np.linalg.eigvals(matrix)
damped = damped[damped.real > 0]
damped = damped[np.argsort(damped.real)]
assert len(damped) == 2 and np.all(damped.imag < 0)
assert np.isclose(np.prod(np.abs(damped)), wp * w_to, rtol=1e-7)
assert np.isclose(np.sum(damped**2).real,
                  wp**2 + w_lo**2 - (g_el**2 + g_ph**2) / 2, rtol=1e-7)
n_inferred = (density_cm3
              * (np.prod(damped.real) / (wp * w_to))**2)

# Thermal electrons in a band E(1 + alpha E) = k^2 / 2m
fermi = (3 * np.pi**2 * n0)**(2 / 3) / (2 * mass)
gl_x, gl_w = np.polynomial.legendre.leggauss(240)


def electrons(kelvin, alpha):
    kt = KB_EV * kelvin / HARTREE
    k_max = np.sqrt(2 * mass * (fermi + 25 * kt))
    k, weight = k_max * (gl_x + 1) / 2, k_max * gl_w / 2
    kinetic = k**2 / (2 * mass)
    energy = 2 * kinetic / (1 + np.sqrt(1 + 4 * alpha * kinetic))
    velocity = k / (mass * (1 + 2 * alpha * energy))

    def filling(mu):
        return expit((mu - energy) / kt)

    def excess(mu):
        return np.sum(weight * k**2 * filling(mu)) / np.pi**2 / n0 - 1

    mu = brentq(excess, -20 * kt, fermi + 10 * kt, xtol=1e-15)
    f = filling(mu)
    inverse_mass = np.sum(weight * k**2 * velocity**2 * f * (1 - f) / kt)
    inverse_mass /= 3 * np.pi**2 * n0
    return k, weight, f, velocity, 1 / inverse_mass


k, weight, f, velocity, parabolic_mass = electrons(temperature, 0.0)
assert np.isclose(parabolic_mass, mass, rtol=1e-6)
alpha = (1 - mass)**2 / (gap_ev / HARTREE)
cold_mass = electrons(30.0, alpha)[-1]
fermi_np = 2 * fermi / (1 + np.sqrt(1 + 4 * alpha * fermi))
assert np.isclose(cold_mass, mass * (1 + 2 * alpha * fermi_np), rtol=1e-3)
warm_mass = electrons(temperature, alpha)[-1]
nonparabolic = coupled_modes(plasma(n0, warm_mass))

# Finite wavevector: free-electron response by direct quadrature at 300 K
angle, angle_w = np.polynomial.legendre.leggauss(40)


def thermal_term(w, q):
    delta = k[:, None] * q * angle / mass + q**2 / (2 * mass)
    inner = np.sum(angle_w * 2 * delta / (w**2 - delta**2), axis=1)
    response = np.sum(weight * k**2 * f * inner) / (2 * np.pi**2)
    return -4 * np.pi * response / q**2


q_film = np.pi / (thickness_nm / BOHR_NM)
mean_v2 = np.sum(weight * k**2 * f * velocity**2) / (np.pi**2 * n0)


def remainder(q):
    """Electron term minus its expansion through order q^2."""
    scaled = -thermal_term(w_minus, q) * mass * w_minus**2 / (4 * np.pi * n0)
    return scaled - 1 - mean_v2 * q**2 / w_minus**2


order_ratio = remainder(q_film / 4) / remainder(q_film / 8)
assert 15 < order_ratio < 17.5               # fourth-order remainder
assert k[-1] * q_film / mass + q_film**2 / (2 * mass) < 0.8 * w_minus
film = dielectric_zeros(n0, lambda w: thermal_term(w, q_film),
                        low=0.8 * w_minus)
assert np.all(film > [w_minus, w_plus])


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS, rough values for n-type InP")
show("electron density", density_cm3, "cm^-3")
show("band mass", mass, "electron masses")
show("eps_inf", eps_inf)
show("TO phonon energy", to_ev, "eV")
show("LO phonon energy", lo_ev, "eV")
show("band gap", gap_ev, "eV")
show("mobility", mobility, "cm^2/Vs")
show("phonon damping", phonon_width_ev, "eV")
show("temperature", temperature, "K")
show("film thickness", thickness_nm, "nm")
show("lattice constant", lattice_nm, "nm")
print("UNDAMPED MODES")
show("static dielectric constant", eps_static)
show("ion effective charge", charge, "e", 3)
show("screened plasma energy", wp * HARTREE, "eV")
show("sum of squares, rule", (wp**2 + w_lo**2) * HARTREE**2, "eV^2")
show("sum of squares, motion", np.sum(w_motion**2) * HARTREE**2, "eV^2")
show("sum if wp used eps_static",
     (wp_static**2 + w_lo**2) * HARTREE**2, "eV^2")
show("product, rule", wp * w_to * HARTREE**2, "eV^2")
show("product, motion", np.prod(w_motion) * HARTREE**2, "eV^2")
for name, w, part in zip(("lower", "upper"), (w_minus, w_plus), share):
    ev = w * HARTREE
    print(f"{name} mode: {ev:.5f} eV = {ev * WAVENUMBER:.1f} cm^-1")
    show(f"{name} mode phonon share", part, "", 3)
print("DENSITY SCAN: density cm^-3, plasma, lower, upper in eV")
for factor in (0.1, 1.0, 10.0):
    p = plasma(factor * n0)
    lo, hi = coupled_modes(p) * HARTREE
    print(f"{factor * density_cm3:.0e} {p * HARTREE:.5f} {lo:.5f} {hi:.5f}")
print("NEGLECTED EFFECTS")
show("electron damping", gamma_ev, "eV", 3)
for name, w in zip(("lower", "upper"), damped * HARTREE):
    print(f"damped {name}: real {w.real:.5f}, -imag {-w.imag:.5f} eV")
show("product of damped moduli",
     np.prod(np.abs(damped)) * HARTREE**2, "eV^2")
show("density from damped real parts", n_inferred, "cm^-3", 4)
show("Fermi energy, parabolic, 0 K", fermi * HARTREE, "eV", 3)
show("thermal energy", KB_EV * temperature, "eV", 3)
show("nonparabolic optical mass", warm_mass, "electron masses", 4)
for name, w in zip(("lower", "upper"), nonparabolic * HARTREE):
    show(f"nonparabolic {name} mode", w, "eV", 4)
show("film wavevector pi/d", q_film / BOHR_NM, "nm^-1", 4)
for name, w in zip(("lower", "upper"), film * HARTREE):
    show(f"finite-thickness {name} mode", w, "eV", 4)
show("eps_inf dispersion, upper estimate (upper/gap)^2",
     (w_plus * HARTREE / gap_ev)**2, "", 2)
print("done: every assertion held")
```

Printed output:

```
INPUTS, rough values for n-type InP
electron density: 1e+18 cm^-3
band mass: 0.08 electron masses
eps_inf: 9.6
TO phonon energy: 0.038 eV
LO phonon energy: 0.043 eV
band gap: 1.35 eV
mobility: 2000 cm^2/Vs
phonon damping: 0.0004 eV
temperature: 300 K
film thickness: 200 nm
lattice constant: 0.587 nm
UNDAMPED MODES
static dielectric constant: 12.293
ion effective charge: 2.52 e
screened plasma energy: 0.042372 eV
sum of squares, rule: 0.0036444 eV^2
sum of squares, motion: 0.0036444 eV^2
sum if wp used eps_static: 0.0032511 eV^2
product, rule: 0.0016101 eV^2
product, motion: 0.0016101 eV^2
lower mode: 0.03113 eV = 251.1 cm^-1
lower mode phonon share: 0.484
upper mode: 0.05172 eV = 417.2 cm^-1
upper mode phonon share: 0.516
DENSITY SCAN: density cm^-3, plasma, lower, upper in eV
1e+17 0.01340 0.01171 0.04349
1e+18 0.04237 0.03113 0.05172
1e+19 0.13399 0.03754 0.13562
NEGLECTED EFFECTS
electron damping: 0.00724 eV
damped lower: real 0.03117, -imag 0.00198 eV
damped upper: real 0.05151, -imag 0.00184 eV
product of damped moduli: 0.0016101 eV^2
density from damped real parts: 9.947e+17 cm^-3
Fermi energy, parabolic, 0 K: 0.0456 eV
thermal energy: 0.0259 eV
nonparabolic optical mass: 0.08826 electron masses
nonparabolic lower mode: 0.03031 eV
nonparabolic upper mode: 0.05057 eV
film wavevector pi/d: 0.01571 nm^-1
finite-thickness lower mode: 0.03133 eV
finite-thickness upper mode: 0.05184 eV
eps_inf dispersion, upper estimate (upper/gap)^2: 0.0015
done: every assertion held
```
